# Linear and exponential growth of voids in silica on silicon: test program

```python
"""Growth of a circular void in an SiO2 film on Si: Si + SiO2 -> 2 SiO(gas).

Result under test, for void radius R much smaller than lambda:
    dR/dt = v R/(R + Rstar),  v = kappa*G*tau/(N*d),  Rstar = 2*kappa*tau
R << Rstar gives exponential growth with time constant 2*N*d/G;
R >> Rstar gives linear growth with speed v.
G: adatoms created per area and time; tau: mean time to loss on the floor;
D: adatom diffusivity; lambda = sqrt(D*tau); kappa: rim reaction coefficient;
N: SiO2 units per volume; d: oxide thickness. Lengths in nm, times in s.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.special import i0e, i1e, lambertw

# Round model inputs
temperature = 1000.0
thickness = 1.0
oxide_density = 2.2                      # g/cm3
molar_mass = 28.0855 + 2 * 15.999        # g/mol
G = 0.2
tau = 0.1
D = 4.0e7
kappa = 1000.0
R0 = 10.0

N = oxide_density / molar_mass * const.N_A * 1e-21
Nd = N * thickness
c0 = G * tau
lam = np.sqrt(D * tau)
Rstar = 2 * kappa * tau
v_lin = kappa * c0 / Nd
T_exp = 2 * Nd / G


def bessel_flux(R, k=kappa):
    """Rim flux from the analytic adatom profile."""
    x = R / lam
    return k * c0 / (1 + k * lam / D * i0e(x) / i1e(x))


def closed_radius(t):
    """Explicit crossover law for R << lambda."""
    arg = R0 / Rstar * np.exp((R0 + v_lin * t) / Rstar)
    return Rstar * lambertw(arg).real


def closed_time(Ra, Rb):
    """Time to grow from Ra to Rb in the crossover law."""
    return (Rb - Ra + Rstar * np.log(Rb / Ra)) / v_lin


def floor_solution(R, k=kappa, life=tau, cells=800):
    """Finite-volume steady adatom balance: rim flux, profile, captured share."""
    h = R / cells
    faces = h * np.arange(cells + 1)
    area = (faces[1:]**2 - faces[:-1]**2) / 2
    link = D * faces[1:-1] / h
    rim_link = R / (1 / k + h / (2 * D))
    diag = area / life
    diag[:-1] += link
    diag[1:] += link
    diag[-1] += rim_link
    band = np.zeros((3, cells))
    band[0, 1:] = -link
    band[1] = diag
    band[2, :-1] = -link
    c = solve_banded((1, 1), band, G * area)
    captured = 1 - np.sum(area * c) / life / (G * np.sum(area))
    return rim_link * c[-1] / R, c, captured


def moving_rim(k, times, cells=40):
    """Time-dependent adatom diffusion on a growing floor, no quasi-steady step."""
    xf = np.linspace(0, 1, cells + 1)
    unit_area = (xf[1:]**2 - xf[:-1]**2) / 2

    def rhs(t, y):
        c, R = y[:-1] * c0, y[-1]
        h = R / cells
        half = 2 * D / h
        speed = 0.0
        for _ in range(3):
            c_rim = half * c[-1] / (half + k + speed)
            speed = k * c_rim / Nd
        out = np.zeros(cells + 1)
        flux = -D * np.diff(c) / h - speed * xf[1:-1] * (c[1:] + c[:-1]) / 2
        out[1:-1] = R * xf[1:-1] * flux
        out[-1] = R * k * c_rim
        dc = G - c / tau - np.diff(out) / (R**2 * unit_area) - 2 * c * speed / R
        return np.append(dc / c0, speed)

    start = np.append(np.zeros(cells), R0)
    sol = solve_ivp(rhs, (0, times[-1]), start, method="Radau",
                    t_eval=times, rtol=1e-6, atol=1e-9)
    assert sol.success
    return sol.y[-1]


# Analytic rim flux against the finite-volume balance, all regimes
flux_error = 0.0
for R in (10.0, 200.0, 2000.0, 20000.0):
    for k in (10.0, 1000.0, 1e6):
        numeric = floor_solution(R, k)[0]
        flux_error = max(flux_error, abs(numeric / bessel_flux(R, k) - 1))
assert flux_error < 5e-4

# Captured share and sensitivity of the speed to kappa and to tau
share_error = 0.0
sens_error = 0.0
step = 0.01
for R in (10.0, 100.0, 400.0):
    for k in (50.0, 1000.0):
        rs = 2 * k * tau
        share_error = max(share_error,
                          abs(floor_solution(R, k)[2] - rs / (R + rs)))
        width = np.log((1 + step) / (1 - step))
        s_k = np.log(floor_solution(R, k * (1 + step))[0]
                     / floor_solution(R, k * (1 - step))[0]) / width
        s_tau = np.log(floor_solution(R, k, tau * (1 + step))[0]
                       / floor_solution(R, k, tau * (1 - step))[0]) / width
        sens_error = max(sens_error, abs(s_k - R / (R + rs)),
                         abs(s_tau - R / (R + rs)))
assert share_error < 0.01
assert sens_error < 0.01

# A strong density gradient leaves the supply-limited total unchanged
steep_flux, steep_c, _ = floor_solution(100.0, 1e8)
steep_ratio = steep_flux / (G * 100.0 / 2)
assert steep_c[0] > 20 * steep_c[-1]
assert abs(steep_ratio - 1) < 0.005

# Voids much wider than lambda: constant flux, for slow and for fast rims
for k in (1000.0, 1e6):
    wide = floor_solution(50 * lam, k, cells=4000)[0]
    assert abs(wide / (k * c0 / (1 + k * lam / D)) - 1) < 0.015

# Pure laws against the time-dependent moving-rim calculation
k_slow, k_fast = 0.1, 1e6
v_slow = k_slow * c0 / Nd
t_slow = np.linspace(0, 290 / v_slow, 7)
R_slow = moving_rim(k_slow, t_slow)
linear_error = np.max(np.abs((R_slow[1:] - R0) / (v_slow * t_slow[1:]) - 1))
assert linear_error < 0.01
t_fast = np.linspace(0, 3.4 * T_exp, 7)
R_fast = moving_rim(k_fast, t_fast)
exp_error = np.max(np.abs(R_fast / (R0 * np.exp(t_fast / T_exp)) - 1))
assert exp_error < 0.01

# Crossover in the worked example
times = np.array([0., 100., 200., 400., 800., 1200., 1600., 2000.])
R_full = moving_rim(kappa, times)
R_law = closed_radius(times)
law_error = np.max(np.abs(R_law / R_full - 1))
assert law_error < 0.01
for t, R in zip(times[1:], R_full[1:]):
    t_quasi = quad(lambda s: Nd / bessel_flux(s), R0, R)[0]
    assert abs(t_quasi / t - 1) < 1e-3

# Sizes of neglected effects; inputs here are rough
R_end = R_full[-1]
kT = const.k * temperature / const.e
finite_lam = 1 - bessel_flux(R_end) / (kappa * c0 * R_end / (R_end + Rstar))
pressure = 1e-9
m_O2 = 2 * 15.999 * const.atomic_mass
O2_flux = pressure * const.torr / np.sqrt(2 * np.pi * m_O2 * const.k * 300) * 1e-18
a_Si = 0.543
E_sub, attempt = 4.5, 1e13
sublimation = attempt * 2 / a_Si**2 * np.exp(-E_sub / kT)
gamma = 0.3
curve = gamma / const.e * 1e-18 / (N * R0 * kT)
k_curved = kappa * np.exp(-curve)
speed_drop = 1 - bessel_flux(R0, k_curved) / bessel_flux(R0)
recession = Nd / (8 / a_Si**3)
void_density = 1e7
overlap = 1 - np.exp(-void_density * 1e-14 * np.pi * R_end**2)
E_act = 3.5
k_eV = const.k / const.e
T_factor = np.exp(E_act / k_eV * (1 / temperature - 1 / (temperature + 10)))

print(f"Temperature {temperature:.0f} K; oxide thickness d {thickness:.1f} nm")
print(f"Oxide density {oxide_density:.1f} g/cm3; N {N:.2f} nm^-3; N d {Nd:.2f} nm^-2")
print(f"Adatom creation G {G:.2f} nm^-2 s^-1; loss time tau {tau:.2f} s")
print(f"Diffusivity D {D:.1e} nm2/s; rim coefficient kappa {kappa:.0f} nm/s")
print(f"Adatom density c0 = G tau: {c0:.3f} nm^-2; c0/(N d) {c0/Nd:.2e}")
print(f"Diffusion length lambda {lam:.0f} nm; crossover radius Rstar {Rstar:.0f} nm")
print(f"Linear speed v {v_lin:.4f} nm/s = {v_lin*0.06:.4f} um/min")
print(f"Exponential time constant T {T_exp:.1f} s; doubling {T_exp*np.log(2):.1f} s")
print(f"Very wide void speed {v_lin/(1+kappa*lam/D):.4f} nm/s")
print(f"Start radius R0 {R0:.0f} nm; start speed {v_lin*R0/(R0+Rstar):.4f} nm/s")
print(f"Captured share at R0 {Rstar/(R0+Rstar):.3f}; at 1000 nm {Rstar/(1000+Rstar):.3f}")
print(f"Crossover law: time 10 to 20 nm {closed_time(10, 20):.1f} s")
print(f"Crossover law: time 10 to 200 nm {closed_time(10, 200):.1f} s")
print(f"Crossover law: time 500 to 1000 nm {closed_time(500, 1000):.1f} s")
print("t (s) | R moving-rim | R crossover law | pure exponential | pure linear (nm)")
for t, Rf, Rl in zip(times, R_full, R_law):
    print(f"{t:5.0f} | {Rf:7.2f} | {Rl:7.2f} | {R0*np.exp(t/T_exp):9.2f}"
          f" | {R0+v_lin*t:8.2f}")
print(f"Largest relative error, rim flux formula {flux_error:.1e}")
print(f"Largest error, captured share {share_error:.1e}; sensitivities {sens_error:.1e}")
print(f"Slow rim kappa {k_slow:.1f} nm/s: deviation from linear at six sampled times {linear_error:.1e}")
print(f"Fast rim kappa {k_fast:.0e} nm/s: deviation from exponential {exp_error:.1e}")
print(f"Example: largest deviation of crossover law {law_error:.1e}")
print(f"Steep profile, R 100 nm, kappa 1e8 nm/s: centre/rim {steep_c[0]/steep_c[-1]:.0f}")
print(f"Steep profile: rim flux over G R/2 {steep_ratio:.4f}")
print(f"Quasi-steady measure v R/D at final radius {v_lin*R_end/D:.1e}")
print(f"Finite lambda lowers speed at final radius by {100*finite_lam:.2f} %")
print(f"Residual O2 {pressure:.0e} Torr (gas 300 K): flux {O2_flux:.2e} nm^-2 s^-1")
print(f"O2 etching bound, two Si per O2, relative to G {200*O2_flux/G:.1f} %")
print(f"Si sublimation ({E_sub} eV, {attempt:.0e} /s; no entropy term, so far too low) over G {sublimation/G:.1e}")
print(f"Rim curvature (rough {gamma} J/m2) at R0: energy/kT {curve:.3f}")
print(f"Rim curvature: kappa down {100*(1-np.exp(-curve)):.1f} %, speed down"
      f" {100*speed_drop:.2f} %")
print(f"Mean floor recession {recession:.3f} nm = {recession/(a_Si/4):.1f} atomic layers")
print(f"Rough void density {void_density:.0e} cm^-2: rim overlap at end {100*overlap:.0f} %")
print(f"10 K hotter, rough activation {E_act} eV: rate factor {T_factor:.2f}")
print("ALL CHECKS PASSED")
```

Output:

```
Temperature 1000 K; oxide thickness d 1.0 nm
Oxide density 2.2 g/cm3; N 22.05 nm^-3; N d 22.05 nm^-2
Adatom creation G 0.20 nm^-2 s^-1; loss time tau 0.10 s
Diffusivity D 4.0e+07 nm2/s; rim coefficient kappa 1000 nm/s
Adatom density c0 = G tau: 0.020 nm^-2; c0/(N d) 9.07e-04
Diffusion length lambda 2000 nm; crossover radius Rstar 200 nm
Linear speed v 0.9070 nm/s = 0.0544 um/min
Exponential time constant T 220.5 s; doubling 152.8 s
Very wide void speed 0.8638 nm/s
Start radius R0 10 nm; start speed 0.0432 nm/s
Captured share at R0 0.952; at 1000 nm 0.167
Crossover law: time 10 to 20 nm 163.9 s
Crossover law: time 10 to 200 nm 870.1 s
Crossover law: time 500 to 1000 nm 704.1 s
t (s) | R moving-rim | R crossover law | pure exponential | pure linear (nm)
    0 |   10.00 |   10.00 |     10.00 |    10.00
  100 |   15.32 |   15.32 |     15.74 |   100.70
  200 |   23.19 |   23.19 |     24.77 |   191.40
  400 |   50.17 |   50.18 |     61.35 |   372.80
  800 |  169.42 |  169.52 |    376.39 |   735.61
 1200 |  373.61 |  374.05 |   2309.16 |  1098.41
 1600 |  630.78 |  631.96 |  14166.82 |  1461.21
 2000 |  917.26 |  919.72 |  86914.13 |  1824.02
Largest relative error, rim flux formula 1.8e-05
Largest error, captured share 5.5e-04; sensitivities 1.1e-03
Slow rim kappa 0.1 nm/s: deviation from linear at six sampled times 7.3e-04
Fast rim kappa 1e+06 nm/s: deviation from exponential 2.8e-03
Example: largest deviation of crossover law 2.7e-03
Steep profile, R 100 nm, kappa 1e8 nm/s: centre/rim 109
Steep profile: rim flux over G R/2 0.9997
Quasi-steady measure v R/D at final radius 2.1e-05
Finite lambda lowers speed at final radius by 0.46 %
Residual O2 1e-09 Torr (gas 300 K): flux 3.59e-03 nm^-2 s^-1
O2 etching bound, two Si per O2, relative to G 3.6 %
Si sublimation (4.5 eV, 1e+13 /s; no entropy term, so far too low) over G 7.1e-09
Rim curvature (rough 0.3 J/m2) at R0: energy/kT 0.099
Rim curvature: kappa down 9.4 %, speed down 0.49 %
Mean floor recession 0.441 nm = 3.3 atomic layers
Rough void density 1e+07 cm^-2: rim overlap at end 23 %
10 K hotter, rough activation 3.5 eV: rate factor 1.50
ALL CHECKS PASSED
```
